# Schmidt's minimum-volume silicon fin from two nodes

**Premises.** A wide fin on the back of a die has its base at $x=0$ and full thickness $t(x)$. Heat flows along $x$ with constant conductivity $k$. Both faces lose heat with constant coefficient $h$; their slope is neglected in the cooled area, and the tip loses none. Temperatures $\theta$ are excesses over the coolant, $T_b$ at the base. The fin must remove heat $q$ per unit width with the least volume $V$ per unit width. Define

$$L=\frac{q}{hT_b}.$$

## The two-node fin

Place nodes at $x=0,\,d,\,2d$ with $d=L/3$ and excesses $T_b,\ aT_b,\ bT_b$. The base node has half a cell and sheds $hdT_b$; the others shed $2hdaT_b$ and $2hdbT_b$. Two silicon links of length $d$ and thicknesses $t_1,t_2$ join the nodes and hold all the volume.

The total heat is $q=3hdT_b$, so $a+b=1$. Each link carries the heat shed beyond it:

$$\frac{kt_1(1-a)}{d}=2hd(a+b),\qquad \frac{kt_2(a-b)}{d}=2hdb.$$

With $a=1-b$, the volume is

$$V_2=d(t_1+t_2)=\frac{2hd^3}{k}\left[\frac1b+\frac{b}{1-2b}\right],\qquad 0<b<\tfrac12.$$

The bracket has derivative $-1/b^2+1/(1-2b)^2$, which increases with $b$. Its single zero, $b=1-2b$, is therefore the minimum:

$$b=\tfrac13,\quad a=\tfrac23,\quad t_1=\frac{6hd^2}{k},\quad t_2=\frac{2hd^2}{k},\quad V_2=\frac{8hd^3}{k}.$$

The temperature falls in equal steps: the optimum is linear.

## The continuous fin

Let $u=\theta/T_b$ on a fin of any length $\ell$, with $0\le u\le1$. The heat passing $x$ is $2hT_b\int_x^\ell u\,dy=-ktT_bu'$. Solving for $t$, integrating and exchanging the order of integration gives

$$V=\frac{2h}{k}\int_0^\ell u(y)\left[\int_0^y\frac{dx}{-u'(x)}\right]dy\ \ge\ \frac{2h}{k}\int_0^\ell\frac{y^2u}{1-u}\,dy,$$

by the Cauchy–Schwarz inequality. For $y\le L$,

$$\frac{y^2u}{1-u}=L^2u-(L-y)^2+\frac{[y-L(1-u)]^2}{1-u}\ \ge\ L^2u-(L-y)^2,$$

and for $y>L$ the left side is at least $L^2u$. Since $\int_0^\ell u\,dy=q/(2hT_b)=L/2$,

$$V\ge\frac{2h}{k}\left(\frac{L^3}{2}-\frac{L^3}{3}\right)=\frac{hL^3}{3k}=\frac{q^3}{3kh^2T_b^3}.$$

Equality holds for $\ell=L$ and $u=1-x/L$. The heat balance then gives

$$t(x)=\frac hk(L-x)^2.$$

## Comparison with numbers

Take $q=$ 180 W/m, $T_b=$ 30 K, an assumed $h=$ 20000 W/(m² K), and $k=$ 130 W/(m K) for silicon (compiled value, Ioffe Institute). Then $L=$ 300 µm, the base thickness is 13.8 µm, and each face has slope $hL/k=$ 0.0462 at the base.

| Quantity | Two nodes | Continuous |
|---|---:|---:|
| Excess at $d$ (K) | 20 | 20 |
| Excess at $2d$ (K) | 10 | 10 |
| Thickness at $d/2$ (µm) | 9.23 | 9.62 |
| Thickness at $3d/2$ (µm) | 3.08 | 3.46 |
| Volume per width (µm²) | 1230 | 1380 |

The temperatures agree exactly, and $V_2/V=8/9$. For the same linear profile on $N$ cells of length $L/N$, link $i$ has thickness $(h/k)(L/N)^2(N-i)(N-i+1)$. Summing the link volumes gives

$$V_N=\frac{hL^3}{3k}\left(1-\frac1{N^2}\right),$$

which yields $8/9$ of the continuous volume at $N=3$ and tends to Schmidt's volume as $N\to\infty$.